# Nucleation barrier slope and critical size with size-dependent surface free energy: verification in Python

```python
"""Result under test: at fixed temperature T, d(barrier)/d(mu) = -n_crit.

Work of forming a cluster of n atoms from vapour: W(n) = Phi(n) - n*dmu
  dmu    : monomer chemical potential minus that of the bulk liquid (eV)
  Phi(n) : surface (excess) free energy, any function of n, not of dmu (eV)
  barrier: highest value of W over n, reached at n_crit
Example: silicon droplets in hot hydrogen, rough round model parameters.
Surface tension of a droplet of radius R: gamma_inf / (1 + 2*delta/R).
Units: eV, nm, K, Torr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import gammaln, logsumexp

K_B = const.k / const.e            # eV/K
TORR = const.torr                  # Pa
T = 1800.0
P_SI, P_SAT, P_H2 = 0.02, 0.002, 100.0
GAMMA, VOL, DELTA = 4.7, 0.019, 0.02
HEAT = 4.0                         # heat of condensation, eV per atom
ACCOM = 0.1                        # thermal accommodation of H2
MASS_SI, MASS_H2 = 28.09, 2.016    # atomic mass units
kT = K_B * T
S0 = P_SI / P_SAT
MU0 = kT * np.log(S0)
R1 = (3 * VOL / (4 * np.pi)) ** (1 / 3)


def phi(n, gamma=GAMMA):
    radius = R1 * np.asarray(n, dtype=float) ** (1 / 3)
    return 4 * np.pi * radius**2 * gamma / (1 + 2 * DELTA / radius)


def summit(dmu, surface=phi):
    """Size and height of the barrier by direct numerical maximisation."""
    found = minimize_scalar(lambda n: -(surface(n) - n * dmu),
                            bounds=(3, 200), method="bounded",
                            options={"xatol": 1e-9, "maxiter": 500})
    return float(found.x), -float(found.fun)


def slope(function, x, step):
    return (function(x + step) - function(x - step)) / (2 * step)


def size_formula(dmu):
    g = GAMMA * VOL
    shifted = (g + np.sqrt(g**2 + 2 * g * DELTA * dmu)) / dmu
    return ((shifted - 2 * DELTA) / R1) ** 3


# Mass action from an exact canonical sum: monomers and trimers in a box
def mean_numbers(total, z_mono=2000.0, z_tri=300.0):
    tri = np.arange(total // 3 + 1)
    mono = total - 3 * tri
    logw = (mono * np.log(z_mono) - gammaln(mono + 1)
            + tri * np.log(z_tri) - gammaln(tri + 1))
    prob = np.exp(logw - logsumexp(logw))
    return prob @ mono, prob @ tri


mono_a, tri_a = mean_numbers(3000)
mono_b, tri_b = mean_numbers(3300)
mass_action_power = np.log(tri_b / tri_a) / np.log(mono_b / mono_a)
assert abs(mass_action_power - 3) < 0.02   # finite-number correction

# Main result, curvature and closed form for the critical size
n_crit, barrier = summit(MU0)
n_closed = size_formula(MU0)
barrier_slope = slope(lambda m: summit(m)[1], MU0, 1e-4)
assert abs(n_crit - n_closed) < 1e-3
assert abs(barrier_slope + n_closed) < 1e-3
h = 1e-3
curvature = (summit(MU0 + h)[1] - 2 * barrier + summit(MU0 - h)[1]) / h**2
phi_second = (phi(n_closed + 0.01) - 2 * phi(n_closed)
              + phi(n_closed - 0.01)) / 0.01**2
assert phi_second < 0
assert abs(curvature * phi_second + 1) < 2e-3
size_slope = slope(size_formula, MU0, 1e-4)
assert abs(size_slope * phi_second - 1) < 2e-3

# Kelvin condition with the local surface tension misses the slope
r_kelvin = 2 * GAMMA * VOL / MU0 - 2 * DELTA
n_kelvin = (r_kelvin / R1) ** 3
assert abs(barrier_slope + n_kelvin) > 1

# Work counted from an existing monomer
slope_from_monomer = slope(
    lambda m: summit(m)[1] - (float(phi(1)) - m), MU0, 1e-4)
assert abs(slope_from_monomer + n_closed - 1) < 1e-3

# Integrated form between two supersaturations
mu_low, mu_high = kT * np.log(8.0), kT * np.log(12.0)
barrier_drop = summit(mu_low)[1] - summit(mu_high)[1]
size_integral = quad(size_formula, mu_low, mu_high)[0]
assert abs(barrier_drop - size_integral) < 1e-7

# Surface term that depends on dmu: an extra term must appear
COUPLING = 0.05                    # 1/eV


def coupled_summit(m):
    return summit(m, lambda n: phi(n) * (1 - COUPLING * m))


n_coupled = coupled_summit(MU0)[0]
slope_coupled = slope(lambda m: coupled_summit(m)[1], MU0, 1e-4)
extra_term = -COUPLING * float(phi(n_coupled))
assert abs(slope_coupled + n_coupled - extra_term) < 1e-3
assert abs(slope_coupled + n_coupled) > 0.1

# Integer sizes, with and without shell structure
sizes = np.arange(1, 201)
n_integer = int(sizes[np.argmax(phi(sizes) - sizes * MU0)])
slope_integer = slope(lambda m: np.max(phi(sizes) - sizes * m), MU0, 1e-6)
assert abs(slope_integer + n_integer) < 1e-6
SHELL = 0.3                        # eV, period of 12 atoms
phi_shell = phi(sizes) + SHELL * np.cos(2 * np.pi * sizes / 12)
mu_scan = np.linspace(kT * np.log(6.0), kT * np.log(14.0), 4001)
work = phi_shell[None, :] - mu_scan[:, None] * sizes[None, :]
n_scan = sizes[np.argmax(work, axis=1)]
w_scan = np.max(work, axis=1)
d_mu = mu_scan[1] - mu_scan[0]
area = d_mu * (n_scan.sum() - 0.5 * (n_scan[0] + n_scan[-1]))
# the trapezoid rule can err by half a step times the total jump in size
area_bound = 0.5 * d_mu * (n_scan[0] - n_scan[-1]) + 1e-10
assert abs(w_scan[0] - w_scan[-1] - area) <= area_bound
largest_jump = int(np.max(-np.diff(n_scan)))
assert largest_jump > 1


# Steady isothermal nucleation rate from the master equation, relative units
def steady_rate(s, top):
    n = np.arange(1, top + 1)
    gain = s * n ** (2 / 3)
    loss = np.zeros(top)           # loss[i] belongs to size i + 1
    loss[1:] = n[:-1] ** (2 / 3) * np.exp(np.diff(phi(n)) / kT)
    inner = slice(1, top - 1)      # sizes 2 .. top-1 are unknown
    band = np.zeros((3, top - 2))
    band[1] = gain[inner] + loss[inner]
    band[0, 1:] = -loss[2:top - 1]
    band[2, :-1] = -gain[1:top - 2]
    source = np.zeros(top - 2)
    source[0] = gain[0] * s        # monomer population equals s
    population = solve_banded((1, 1), band, source)
    return gain[top - 2] * population[-1]


def rate_slope(top):
    return slope(lambda x: np.log(steady_rate(np.exp(x), top)),
                 np.log(S0), 1e-3)


rate_power = rate_slope(150)
cutoff_shift = abs(rate_slope(300) - rate_power)
chain = np.arange(1, 150)
log_weight = (phi(chain) - chain * MU0) / kT - (2 / 3) * np.log(chain)
weight = np.exp(log_weight - logsumexp(log_weight))
mean_size = weight @ chain
assert abs(rate_power - 1 - mean_size) < 1e-3
assert cutoff_shift < 1e-4
assert abs(mean_size - n_crit) < 1.5


# Effects left out of the example
def phi_free(n):
    """Adds the n-dependent part of free translation and rotation."""
    return phi(n) - 4 * kT * np.log(n)


n_free, barrier_free = summit(MU0, phi_free)
slope_free = slope(lambda m: summit(m, phi_free)[1], MU0, 1e-4)
assert abs(slope_free + n_free) < 1e-3

n_stiff, barrier_stiff = summit(MU0, lambda n: phi(n, 1.05 * GAMMA))


def barrier_at_temperature(temp):
    p_sat = P_SAT * np.exp(-HEAT / K_B * (1 / temp - 1 / T))
    return summit(K_B * temp * np.log(P_SI / p_sat))[1]


per_kelvin = slope(barrier_at_temperature, T, 0.5)
assert abs(per_kelvin / (n_closed * (HEAT - MU0) / T) - 1) < 1e-3
per_percent = barrier - summit(MU0 + kT * np.log(1.01))[1]
collisions = P_H2 / P_SI * np.sqrt(MASS_SI / MASS_H2)
heating_bound = HEAT / (ACCOM * 2 * K_B * collisions)
hydrogen_shift = (n_crit / 2) * (2 * P_SI / P_H2)
displaced = VOL * 1e-27 * P_SI * TORR / (const.k * T)

print(f"temperature: {T:.0f} K;  kT: {kT:.4f} eV")
print(f"silicon pressure: {P_SI} Torr; saturation: {P_SAT} Torr")
print(f"hydrogen pressure: {P_H2:.0f} Torr")
print(f"supersaturation S: {S0:.1f};  dmu: {MU0:.4f} eV")
print(f"flat surface tension: {GAMMA} eV/nm2")
print(f"atomic volume: {VOL} nm3;  delta: {DELTA} nm")
print(f"radius for one atomic volume: {R1:.4f} nm")
r_crit = R1 * n_crit ** (1 / 3)
print(f"critical radius: {r_crit:.4f} nm")
print(f"surface tension there: {GAMMA/(1+2*DELTA/r_crit):.3f} eV/nm2")
print(f"critical size, maximisation: {n_crit:.3f} atoms")
print(f"critical size, closed form: {n_closed:.3f} atoms")
print(f"surface free energy at top: {float(phi(n_crit)):.3f} eV")
print(f"barrier: {barrier:.3f} eV = {barrier/kT:.2f} kT")
print(f"half of n_crit*dmu: {n_crit*MU0/2:.3f} eV")
print(f"barrier slope, finite difference: {barrier_slope:.3f}")
print(f"Kelvin size with local tension: {n_kelvin:.3f} atoms")
print(f"slope of barrier counted from monomer: {slope_from_monomer:.3f}")
print(f"second derivative of Phi: {phi_second:.6f} eV")
print(f"d(n_crit)/d(mu): {size_slope:.1f} per eV")
print(f"barrier curvature: {curvature:.1f} per eV")
for s in (8.0, 10.0, 12.0):
    n_s, w_s = summit(kT * np.log(s))
    print(f"S = {s:.0f}: size {n_s:.2f} atoms, barrier {w_s:.3f} eV")
print(f"barrier drop, S 8 to 12: {barrier_drop:.4f} eV")
print(f"integral of size over mu: {size_integral:.4f} eV")
print(f"mass-action power for trimers: {mass_action_power:.4f}")
print(f"mu-dependent surface, coupling: {COUPLING} per eV")
print(f"  size {n_coupled:.3f} atoms, slope {slope_coupled:.3f}")
print(f"  extra term in slope: {extra_term:.3f}")
print(f"integer size: {n_integer} atoms; slope {slope_integer:.3f}")
print(f"shell amplitude: {SHELL} eV; period: 12 atoms")
print(f"  size at S = 6: {n_scan[0]} atoms; at S = 14: {n_scan[-1]} atoms")
print(f"  largest jump in size: {largest_jump} atoms")
print(f"  barrier drop {w_scan[0]-w_scan[-1]:.4f} eV; area {area:.4f} eV")
print(f"isothermal rate slope dlnJ/dlnS: {rate_power:.3f}")
print(f"mean size in rate sum: {mean_size:.3f} atoms")
print(f"rate slope shift, cutoff 150 to 300: {cutoff_shift:.1e}")
print(f"with -4kT ln n: size {n_free:.3f} atoms, slope {slope_free:.3f}")
print(f"  barrier change: {barrier_free-barrier:.3f} eV")
print(f"tension +5%: size {n_stiff:.2f} atoms")
print(f"  barrier change: {barrier_stiff-barrier:.3f} eV")
print(f"heat of condensation, rough: {HEAT:.1f} eV per atom")
print(f"barrier change for +1 K at fixed pressure: {per_kelvin:.4f} eV")
print(f"barrier drop for +1% silicon pressure: {per_percent:.4f} eV")
print(f"H2 collisions per arriving Si atom: {collisions:.0f}")
print(f"H2 accommodation, rough: {ACCOM}")
print(f"upper bound on time-averaged cluster heating: {heating_bound:.1f} K")
print(f"hydrogen by-product shift of slope: {hydrogen_shift:.4f}")
print(f"displaced vapour, fraction of size: {displaced:.1e}")
print("all assertions hold")
```

It prints:

```
temperature: 1800 K;  kT: 0.1551 eV
silicon pressure: 0.02 Torr; saturation: 0.002 Torr
hydrogen pressure: 100 Torr
supersaturation S: 10.0;  dmu: 0.3572 eV
flat surface tension: 4.7 eV/nm2
atomic volume: 0.019 nm3;  delta: 0.02 nm
radius for one atomic volume: 0.1655 nm
critical radius: 0.4793 nm
surface tension there: 4.338 eV/nm2
critical size, maximisation: 24.277 atoms
critical size, closed form: 24.277 atoms
surface free energy at top: 12.524 eV
barrier: 3.853 eV = 24.84 kT
half of n_crit*dmu: 4.335 eV
barrier slope, finite difference: -24.277
Kelvin size with local tension: 21.467 atoms
slope of barrier counted from monomer: -23.277
second derivative of Phi: -0.004694 eV
d(n_crit)/d(mu): -213.0 per eV
barrier curvature: 213.0 per eV
S = 8: size 33.39 atoms, barrier 4.840 eV
S = 10: size 24.28 atoms, barrier 3.853 eV
S = 12: size 19.11 atoms, barrier 3.243 eV
barrier drop, S 8 to 12: 1.5968 eV
integral of size over mu: 1.5968 eV
mass-action power for trimers: 3.0013
mu-dependent surface, coupling: 0.05 per eV
  size 22.944 atoms, slope -23.546
  extra term in slope: -0.602
integer size: 24 atoms; slope -24.000
shell amplitude: 0.3 eV; period: 12 atoms
  size at S = 6: 48 atoms; at S = 14: 12 atoms
  largest jump in size: 12 atoms
  barrier drop 3.9416 eV; area 3.9415 eV
isothermal rate slope dlnJ/dlnS: 25.251
mean size in rate sum: 24.251 atoms
rate slope shift, cutoff 150 to 300: 0.0e+00
with -4kT ln n: size 18.244 atoms, slope -18.244
  barrier change: -1.898 eV
tension +5%: size 28.28 atoms
  barrier change: 0.661 eV
heat of condensation, rough: 4.0 eV per atom
barrier change for +1 K at fixed pressure: 0.0491 eV
barrier drop for +1% silicon pressure: 0.0372 eV
H2 collisions per arriving Si atom: 18664
H2 accommodation, rough: 0.1
upper bound on time-averaged cluster heating: 12.4 K
hydrogen by-product shift of slope: 0.0049
displaced vapour, fraction of size: 2.0e-09
all assertions hold
```
